\section*{Why soft polar modes raise the permittivity of cubic and tetragonal HfO2}

\section{What dimensions and statics allow}

Let ions of charge $Z$, held by springs of stiffness $k$, occupy a volume $V$ each. In Hartree atomic units a squared charge has the dimension energy times length, $k$ that of energy per squared length, and $V$ that of length cubed. The combination $Z^2/(kV)$ is therefore dimensionless. In linear response one factor $Z$ comes from the force exerted by the field and one from the dipole produced by the displacement, so the ionic part of the permittivity must be
\begin{equation}
\varepsilon_{\rm lat}=C\,\frac{Z^2}{kV},
\label{eq:dim}
\end{equation}
with a pure number $C$, provided $k$ is the total stiffness, including the dipolar forces between displaced ions. If $k$ meant the short-range spring alone, dimensions would allow any function of $Z^2/(kV)$. With several kinds of ion, dimensions alone would still permit mass ratios. Statics excludes them: the displacement in a constant field minimizes a potential energy, and that energy contains no mass.

A phase of HfO$_2$ can thus have a large ionic permittivity through large charges, a small volume or soft springs. The springs show themselves in the mode frequencies, which also depend on the masses. The task is to express the response through frequencies and then weigh the contributions for the cubic, tetragonal and monoclinic phases.

\section{The static response}

Consider a field along one principal axis. In the cubic and tetragonal phases symmetry keeps the induced motion on that axis. Let $u_i$ be the displacement of sublattice $i$, $Z_i$ its Born charge along the axis, $M_i$ its mass, and $V$ the volume per formula unit. In the monoclinic phase ions also move across the field. The index $i$ must then run over all Cartesian components of all sublattices in the primitive cell, with $Z_i$ the Born-charge component that couples each to the field and $V$ the volume of that cell; the steps below keep their form. The force-constant matrix $\Phi$ is taken at zero macroscopic field $F$; it includes the short-range and dipolar forces present under that condition. In the harmonic approximation, at fixed cell shape,
\begin{equation}
E(u)=\tfrac12 u^{T}\Phi u-F\,Z^{T}u .
\end{equation}
All three phases have an inversion centre, so a field produces no strain to first order, and fixing the cell does not alter the linear response.

Setting the derivative to zero gives $\Phi u=FZ$. A uniform translation costs no energy, so $\Phi$ has a zero eigenvalue. A solution still exists because $\sum_iZ_i=0$: the field exerts no net force. With $\Phi^{+}$ the inverse on the space without the translation, $u=F\Phi^{+}Z$ up to a translation, which carries no dipole. The ionic polarization is $P=Z^Tu/V$, and it adds $4\pi P$ to the displacement field $\varepsilon_\infty F$ found with clamped ions. Hence
\begin{equation}
\varepsilon_0=\varepsilon_\infty+\varepsilon_{\rm lat},\qquad
\varepsilon_{\rm lat}=\frac{4\pi}{V}\,Z^{T}\Phi^{+}Z .
\label{eq:static}
\end{equation}
For infinitely stiff springs $\varepsilon_{\rm lat}\to0$ and the electronic part $\varepsilon_\infty$ remains.

\section{Strength and frequency}

Define $y_i=\sqrt{M_i}\,u_i$ and $D_{ij}=\Phi_{ij}/\sqrt{M_iM_j}$, with orthonormal eigenvectors $De_m=\omega_m^2e_m$. Dividing row $i$ of $\Phi u=FZ$ by $\sqrt{M_i}$ gives $(Dy)_i=FZ_i/\sqrt{M_i}$. Projection on $e_m$ yields
\begin{equation}
\omega_m^2\,(e_m\!\cdot y)=F z_m,\qquad
z_m=\sum_i\frac{Z_i\,e_{m,i}}{\sqrt{M_i}} .
\end{equation}
The dipole is $Z^Tu=\sum_m z_m(e_m\!\cdot y)=F\sum_m z_m^2/\omega_m^2$. The translation has $e_{0,i}\propto\sqrt{M_i}$, so $z_0\propto\sum_iZ_i=0$ and it drops out. Therefore
\begin{equation}
\varepsilon_{\rm lat}=\sum_m\frac{\Omega_m^2}{\omega_m^2},\qquad
\Omega_m^2=\frac{4\pi z_m^2}{V}.
\label{eq:modes}
\end{equation}

The strengths $\Omega_m^2$ are not free. Completeness, $\sum_m e_{m,i}e_{m,j}=\delta_{ij}$, gives
\begin{equation}
\Omega_{\rm tot}^2\equiv\sum_m\Omega_m^2
=\frac{4\pi}{V}\sum_{ij}\frac{Z_iZ_j}{\sqrt{M_iM_j}}\,\delta_{ij}
=\frac{4\pi}{V}\sum_i\frac{Z_i^2}{M_i}.
\label{eq:sum}
\end{equation}
The springs are absent. They decide how the strength is distributed over frequency, not how much there is. With the strength-weighted mean
\begin{equation}
\frac1{\omega_{\rm eff}^2}=\frac{1}{\Omega_{\rm tot}^2}\sum_m\frac{\Omega_m^2}{\omega_m^2},
\qquad
\varepsilon_{\rm lat}=\frac{\Omega_{\rm tot}^2}{\omega_{\rm eff}^2},
\label{eq:factor}
\end{equation}
the ratio of two phases splits into a strength factor and a frequency factor.

Infrared absorption shows the same weighting. With weak damping $\gamma$, each mode contributes $\Omega_m^2/(\omega_m^2-\omega^2-i\gamma\omega)$. As $\gamma\to0$ its imaginary part for $\omega>0$ becomes $\pi\Omega_m^2\,\delta(\omega_m^2-\omega^2)=(\pi\Omega_m^2/2\omega_m)\,\delta(\omega-\omega_m)$, so that
\begin{equation}
\frac2\pi\int_0^\infty\!\omega\,{\rm Im}\,\varepsilon\,d\omega=\Omega_{\rm tot}^2,
\qquad
\frac2\pi\int_0^\infty\!\frac{{\rm Im}\,\varepsilon}{\omega}\,d\omega=\varepsilon_{\rm lat}.
\end{equation}
The two integrands differ by the factor $1/\omega^2$. Integrating the response of the damped equations of motion at finite damping reproduced both right-hand sides to a relative accuracy of $10^{-5}$.

Low frequency is here a sign of soft springs, not their substitute. Replacing oxygen by a heavier isotope lowers every optical frequency of the model below, but by Eq.~\eqref{eq:sum} the total strength falls too, and the sum $\varepsilon_{\rm lat}$ stays the same; this was tested for each case.

\section{Which modes symmetry permits}

A polar mode at the zone centre is odd under inversion, so two atoms exchanged by inversion move by the same vector.

\emph{Cubic.} The primitive cell holds one Hf and two equivalent O. Along each axis there are two optical motions: Hf against both oxygens, which is polar, and the oxygens against each other, which carries no dipole because their charges are equal.

\emph{Tetragonal.} Columns of oxygen shift alternately up and down along $c$. Each oxygen has two Hf neighbours above and two below, and these pairs lie along perpendicular diagonals. The shift brings one pair closer. Within one oxygen layer the closer pair lies along the same diagonal for every atom; in the next layer it lies along the other. Inversion exchanges the two Hf atoms of the primitive cell, and it exchanges the two oxygens within each layer. The odd modes thus move three rigid sublattices, Hf, O$_{\rm I}$ and O$_{\rm II}$, and mirror planes separate the axes. For motion along a diagonal the two oxygen layers are inequivalent, so both optical modes can be polar. For motion along $c$ a fourfold screw operation maps one layer onto the other, and one polar mode remains.

An explicit crystal with illustrative springs confirmed the in-plane reduction. Its Hf--O$_{\rm I}$ and Hf--O$_{\rm II}$ couplings have the ratio 1.00 in fluorite and 0.70 after the shift. This shows that the layers become inequivalent; it does not support the much smaller ratio, about 0.08, used as input below.

\emph{Monoclinic.} Twelve atoms form six inversion pairs, which gives 18 odd coordinates. Removing three translations leaves 15 infrared-active modes. The model below condenses them into two per axis and stands for the orientation average only.

\section{The contributions in numbers}

The masses are those of Hf and O. Volumes, Born charges, springs and $\varepsilon_\infty=5$ are round inputs of the rough size that density-functional calculations give for HfO$_2$. The example therefore does not derive which phase is softer; it determines how much each cause contributes if the inputs have this size. The complete inputs are listed in the numerical output. Springs are in hartree/bohr$^2$ and volumes in bohr$^3$.

\subsection{Each phase separately}

Since a translation is free, Hf may be held at rest. The two oxygen displacements then obey a $2\times2$ problem with
\begin{equation}
K=\begin{pmatrix}k_1+k_3&-k_3\\-k_3&k_2+k_3\end{pmatrix},\quad
q=\begin{pmatrix}Z_{\rm I}\\Z_{\rm II}\end{pmatrix},\quad
\varepsilon_{\rm lat}=\frac{4\pi}{V}q^TK^{-1}q ,
\end{equation}
where $k_1$, $k_2$ and $k_3$ are the Hf--O$_{\rm I}$, Hf--O$_{\rm II}$ and O$_{\rm I}$--O$_{\rm II}$ springs.

In the cubic phase both oxygens move together, $k_3$ is not stretched, and the total stiffness is $2k_1=0.080$:
\begin{equation}
\varepsilon_{\rm lat}=\frac{4\pi(5.8)^2}{215\times0.080}=24.6 .
\end{equation}
The polar mode lies at 279 cm$^{-1}$.

For the tetragonal phase in the plane, $k_1=k_3=0.005$, $k_2=0.060$ and $V=220$, so $\det K=0.010\times0.065-0.005^2=6.25\times10^{-4}$ and
\begin{align}
K^{-1}&=\begin{pmatrix}104&8\\8&16\end{pmatrix},\\
q^TK^{-1}q&=3.5^2(104)+2(3.5)(2.3)(8)+2.3^2(16)\nonumber\\
&=1274+128.8+84.6=1487.4,\\
\varepsilon_{\rm lat}&=\frac{4\pi}{220}\times1487.4=85.0 .
\end{align}
The softly held oxygen supplies most of the sum. In terms of modes, the one at 131.5 cm$^{-1}$ has 72\% of the strength but gives 94\% of $\varepsilon_{\rm lat}$. The amplification can be followed directly:
\begin{equation}
\frac{80.22}{4.74}\approx\frac{0.716}{0.284}\left(\frac{340.9}{131.5}\right)^2
\approx2.5\times6.7\approx17 .
\end{equation}
A strength ratio of 2.5 between the two modes becomes a ratio of 17 in the permittivity.

Along $c$ the single polar mode lies at 356 cm$^{-1}$, and $\varepsilon_{\rm lat}=4\pi(5.0)^2/(220\times0.130)=11.0$. The monoclinic model gives 12.1. With these inputs the tetragonal phase thus far exceeds the monoclinic average in the plane. Along $c$ the two values differ by only about a tenth, too little for such rough inputs to decide which is larger. One third of the trace of its tensor is
\begin{equation}
\frac{2(84.96)+10.98}{3}=60.3 .
\end{equation}
With $\varepsilon_\infty$ added, the orientation averages of $\varepsilon_0$ are about 30 (cubic), 65 (tetragonal) and 17 (monoclinic). The tetragonal value hangs on the one small input $k_1$: raising it from 0.005 to 0.010 lowers the in-plane $\varepsilon_{\rm lat}$ from 85.0 to 57.5 and the average $\varepsilon_0$ from 65 to 47. Published calculations disagree on how soft this mode is, so 65 should not be read as an established value for HfO$_2$. The trace average is not the effective permittivity of a polycrystal, which also depends on the fields in and between grains.

\subsection{Strength against frequency}

Equation~\eqref{eq:factor} gives, relative to the monoclinic model,
\begin{align}
\text{cubic:}\quad&\left(\frac{1384}{1190}\right)^2\left(\frac{341.5}{279.1}\right)^2=1.35\times1.50=2.03,\\
\text{tetragonal, in-plane:}\quad&\left(\frac{1393}{1190}\right)^2\left(\frac{341.5}{151.1}\right)^2=1.37\times5.11=7.00 .
\end{align}
The first bracket contains the total plasma frequencies $\Omega_{\rm tot}$, the second the effective frequencies, all in cm$^{-1}$. On a logarithmic scale frequency accounts for $\ln1.50/\ln2.03\approx57\%$ of the cubic enhancement and $\ln5.11/\ln7.00\approx84\%$ of the in-plane tetragonal one. With these inputs the frequency factor dominates in the tetragonal plane. In the cubic phase it is comparable to the strength factor, which comes from larger Born charges in a smaller volume. It is slightly ahead with these inputs, but a cubic Hf--O spring 15\% stiffer would reverse the order.

\subsection{Exchanging the causes}

The frequency factor is not purely a matter of springs, because the charges decide which modes carry the strength. A cleaner comparison changes one set of inputs at a time, starting from the monoclinic value 12.1:
\begin{itemize}
\item Cubic springs alone raise it to 18.2; cubic charges and volume alone raise it to 16.8.
\item Tetragonal in-plane springs alone raise it to 54.3; the corresponding charges and volume alone raise it to 16.0.
\end{itemize}
With the total force constants treated as independent inputs, the springs matter more in both cases. In a real crystal they are not independent of the charges, because $\Phi$ contains the dipolar forces. In fluorite a point-dipole estimate screened by $\varepsilon_\infty$ lowers the stiffness of the polar motion by $4\pi Z_{\rm Hf}^2/(3V\varepsilon_\infty)=4\pi(5.8)^2/(3\times215\times5)=0.131$, more than the total of 0.080 that remains. The same formula, only a rough guide at low symmetry, gives 0.096 for the monoclinic inputs. The short-range Hf--O sums are then $0.080+0.131=0.211$ and $0.120+0.096=0.216$, nearly equal, so the softer cubic springs can themselves be traced to the larger charges and the smaller volume. The ranking above therefore compares inputs of the model, not independent physical causes. For the tetragonal plane the separate factors, $54.3/12.1\approx4.5$ and $16.0/12.1\approx1.3$, multiply to 5.9, not 7.0. The remainder is cooperative: the tetragonal inputs place the larger charge, 3.5 instead of 2.8, on the oxygen that is softly held, and this gains more once the soft spring is present.

\section{The soft limit and the range of validity}

Let the weak spring $k_1$ decrease by $\delta$. With $x=K^{-1}q$ and $g=(K^{-1})_{11}$, the new displacement per unit field $x'$ satisfies $Kx'=q+\delta\,x_1'\,(1,0)^T$. Multiplication by $K^{-1}$ gives $x_1'=x_1+\delta g x_1'$, hence $x_1'=x_1/(1-\delta g)$. Multiplying the equation for $x'$ by $x^T=q^TK^{-1}$ gives $q^Tx'=q^Tx+\delta x_1x_1'$, so
\begin{equation}
\Delta\varepsilon_{\rm lat}=\frac{4\pi}{V}\,\frac{\delta\,x_1^2}{1-\delta g}.
\label{eq:soft}
\end{equation}
Here $|x_1|=3.5(104)+2.3(8)=382$ and $g=104$. For $\delta=0.001$ the increase is $(4\pi/220)(146)/(0.896)\approx9.3$, in agreement with the directly computed change from 85.0 to 94.3. The lowest frequency falls from 131.5 to 124.5 cm$^{-1}$. A 5\% shift in one frequency thus changes the permittivity by 11\%, about twice as much in relative terms, mainly because this mode dominates $\varepsilon_{\rm lat}$ and enters it through the inverse square of its frequency. If a change of density functional or lattice parameter slightly alters this spring alone, the calculated permittivity therefore changes by about twice the relative shift of the soft frequency, in the opposite direction.

Equation~\eqref{eq:soft} diverges at $\delta=1/g\approx0.0096$. There the polar mode reaches zero frequency, the structure becomes unstable towards a polar distortion, and anharmonic terms must limit the response. Before that point, thermal motion may already shift a soft frequency, so a harmonic value for the fixed structure need not hold at elevated temperature.

The comparison also presupposes that each phase is held in its own symmetry. Monoclinic HfO$_2$ is the stable form at low temperature and ambient pressure. In the cubic structure the alternating oxygen shift that leads to the tetragonal phase is itself unstable in harmonic calculations. That shift alternates between primitive cells of fluorite, so it does not couple linearly to a uniform field and is absent from Eq.~\eqref{eq:modes}. The cubic permittivity is then well defined as the response of the constrained structure, provided its zone-centre polar mode is stable.

\section*{Computed values}
\begin{verbatim}
masses Hf, O: 178.49 15.999 u; eps_inf 5.0
test crystal, Hf-O_I / Hf-O_II coupling ratio, fluorite: 1.0000
test crystal, same ratio, shifted oxygens: 0.6962
[cubic] V 215 bohr^3; Born charges Hf, O_I, O_II: +5.8 -2.9 -2.9 e
  springs Hf-O_I, Hf-O_II, O_I-O_II: 0.040 0.040 0.005 hartree/bohr^2
  mode  279.1 cm^-1: strength share 1.000, eps_lat part 24.58, share 1.000
  mode  287.4 cm^-1: strength share 0.000, eps_lat part 0.00, share 0.000
  total plasma frequency 1384 cm^-1, effective frequency 279.1 cm^-1
  eps_lat 24.58, eps_0 29.58
[tetra in-plane] V 220 bohr^3; Born charges Hf, O_I, O_II: +5.8 -3.5 -2.3 e
  springs Hf-O_I, Hf-O_II, O_I-O_II: 0.005 0.060 0.005 hartree/bohr^2
  mode  131.5 cm^-1: strength share 0.716, eps_lat part 80.22, share 0.944
  mode  340.9 cm^-1: strength share 0.284, eps_lat part 4.74, share 0.056
  total plasma frequency 1393 cm^-1, effective frequency 151.1 cm^-1
  eps_lat 84.96, eps_0 89.96
[tetra c-axis] V 220 bohr^3; Born charges Hf, O_I, O_II: +5.0 -2.5 -2.5 e
  springs Hf-O_I, Hf-O_II, O_I-O_II: 0.065 0.065 0.005 hartree/bohr^2
  mode  352.0 cm^-1: strength share 0.000, eps_lat part 0.00, share 0.000
  mode  355.8 cm^-1: strength share 1.000, eps_lat part 10.98, share 1.000
  total plasma frequency 1179 cm^-1, effective frequency 355.8 cm^-1
  eps_lat 10.98, eps_0 15.98
[monoclinic] V 235 bohr^3; Born charges Hf, O_I, O_II: +5.2 -2.8 -2.4 e
  springs Hf-O_I, Hf-O_II, O_I-O_II: 0.070 0.050 0.005 hartree/bohr^2
  mode  313.5 cm^-1: strength share 0.412, eps_lat part 5.94, share 0.489
  mode  366.3 cm^-1: strength share 0.588, eps_lat part 6.20, share 0.511
  total plasma frequency 1190 cm^-1, effective frequency 341.5 cm^-1
  eps_lat 12.13, eps_0 17.13
tetragonal orientation average: eps_lat 60.30, eps_0 65.30
cubic / monoclinic: eps_lat ratio 2.025 = strength 1.353 x frequency 1.497
  monoclinic with cubic springs only: eps_lat 18.16
  monoclinic with cubic charges and volume only: eps_lat 16.78
tetra in-plane / monoclinic: eps_lat ratio 7.002 = strength 1.370 x frequency 5.110
  monoclinic with tetra in-plane springs only: eps_lat 54.28
  monoclinic with tetra in-plane charges and volume only: eps_lat 16.04
tetra c-axis / monoclinic: eps_lat ratio 0.905 = strength 0.983 x frequency 0.921
tetra in-plane, Hf-O_I spring 0.005 -> 0.004 hartree/bohr^2:
  lowest mode 131.5 -> 124.5 cm^-1, eps_lat 84.96 -> 94.28
\end{verbatim}
